# Tight-binding forces and virial stress in a non-orthogonal basis: test program

```python
"""Tight-binding forces and virial stress in a non-orthogonal basis.
Result under test, for every ordered bond b with vector d = R_j + T - R_i:
  g_c = sum(P_b * dh/dd_c) - sum(W_b * ds/dd_c) + (1/2) phi'(r) d_c/r
  force on atom i = sum of g leaving i - sum of g arriving at i
  stress_ac = sum_b g_a d_c / volume   (tension positive)
P: density matrix, W: energy-weighted density matrix, h: hopping block,
s: overlap block, phi: pair repulsion. Forces and stress are compared
with finite differences of the energy obtained from generalized eigenvalues
(of the free energy for Fermi occupations).
Units: eV, angstrom; stress is converted to GPa.
"""
from types import SimpleNamespace
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit, xlogy

GPA = const.e / 1e-30 / 1e9            # 1 eV/angstrom^3 in GPa
A0 = 5.43                              # rough silicon lattice constant
R0 = A0 * np.sqrt(3) / 4               # ideal bond length
E_S, E_P = -5.0, 2.0                   # on-site energies
HOP = (-1.9, 2.5, 4.5, -1.1)           # ss, sp, pp-sigma, pp-pi hopping at R0
OVL = (0.08, -0.12, -0.18, 0.06)       # the same for overlap
N_HOP, N_OVL, N_REP = 2, 3, 5          # inverse powers of distance
R_ON, R_OFF = 2.8, 3.4                 # cutoff taper window
MODEL = {"phi0": 1.0}                  # repulsion at R0, fixed below
U_ROUGH = 7.0                          # rough on-site charging energy
MASS = 28.085 * const.atomic_mass      # silicon atom, kg


def radial(r, power, tapered=True):
    """Dimensionless distance law and its derivative."""
    f = (R0 / r) ** power
    df = -power * f / r
    if not tapered:
        return f, df
    x = np.clip((r - R_ON) / (R_OFF - R_ON), 0, 1)
    t = 1 - 10 * x**3 + 15 * x**4 - 6 * x**5
    dt = -30 * x**2 * (1 - x) ** 2 / (R_OFF - R_ON)
    return f * t, df * t + f * dt


def slater_koster(d, amp, power, tapered=True):
    """Blocks [bond, orb, orb] and gradients [bond, axis, orb, orb]."""
    r = np.linalg.norm(d, axis=1)
    n = d / r[:, None]
    f, df = radial(r, power, tapered)
    ss, sp_, sigma, pi = amp
    nn = n[:, :, None] * n[:, None, :]
    m = np.zeros((len(d), 4, 4))
    m[:, 0, 0] = ss
    m[:, 0, 1:] = sp_ * n
    m[:, 1:, 0] = -sp_ * n
    m[:, 1:, 1:] = (sigma - pi) * nn + pi * np.eye(3)
    dn = (np.eye(3) - nn) / r[:, None, None]
    dm = np.zeros((len(d), 3, 4, 4))
    dm[:, :, 0, 1:] = sp_ * dn
    dm[:, :, 1:, 0] = -sp_ * dn
    dm[:, :, 1:, 1:] = (sigma - pi) * (
        np.einsum("bca,bd->bcad", dn, n) + np.einsum("bcd,ba->bcad", dn, n))
    grad = (df[:, None] * n)[:, :, None, None] * m[:, None]
    grad = grad + f[:, None, None, None] * dm
    return f[:, None, None] * m, grad


SHIFTS = np.array([(a, b, c) for a in (-1, 0, 1)
                   for b in (-1, 0, 1) for c in (-1, 0, 1)])


def neighbours(pos, cell, rmax):
    """Ordered pairs i, j, integer translation and bond vector."""
    d = (pos[None, :, None, :] - pos[:, None, None, :]
         + (SHIFTS @ cell)[None, None, :, :])
    r = np.linalg.norm(d, axis=-1)
    i, j, t = np.where((r > 1e-6) & (r < rmax))
    return i, j, SHIFTS[t], d[i, j, t]


def bond_matrix(matrix, kpts, i, j, trans):
    """Real-space matrix elements belonging to each ordered bond."""
    nk, size, _ = matrix.shape
    m5 = matrix.reshape(nk, size // 4, 4, size // 4, 4)
    picked = m5[:, j, :, i, :]                     # [bond, k, beta, alpha]
    phase = np.exp(2j * np.pi * trans @ kpts.T)
    return (phase[:, :, None, None] * picked).mean(1).real.transpose(0, 2, 1)


def solve(pos, cell, mesh=4, kT=0.0, zero=0.0, ovl=1.0, extras=False):
    na = len(pos)
    i, j, trans, d = neighbours(pos, cell, R_OFF)
    h, dh = slater_koster(d, HOP, N_HOP)
    s, ds = slater_koster(d, ovl * np.array(OVL), N_OVL)
    h, dh = h + zero * s, dh + zero * ds           # moves the energy zero
    # even shifted mesh; time reversal supplies the half with negative k_x
    g1 = (np.arange(mesh) + 0.5) / mesh - 0.5
    kpts = np.array([(a, b, c) for a in g1 if a > 0 for b in g1 for c in g1])
    nk = len(kpts)
    phase = np.exp(2j * np.pi * kpts @ trans.T)
    H = np.zeros((nk, na, 4, na, 4), complex)
    S = np.zeros_like(H)
    for b in range(len(d)):
        ia, ja = int(i[b]), int(j[b])
        H[:, ia, :, ja, :] += phase[:, b, None, None] * h[b]
        S[:, ia, :, ja, :] += phase[:, b, None, None] * s[b]
    H = H.reshape(nk, 4 * na, 4 * na)
    S = S.reshape(nk, 4 * na, 4 * na)
    H = H + np.diag(np.tile([E_S, E_P, E_P, E_P], na) + zero)
    S = S + np.eye(4 * na)
    Li = np.linalg.inv(np.linalg.cholesky(S))
    Lih = Li.conj().transpose(0, 2, 1)
    eps, vec = np.linalg.eigh(Li @ H @ Lih)
    C = Lih @ vec
    Ch = C.conj().transpose(0, 2, 1)
    nel, nocc = 4 * na, 2 * na
    entropy = 0.0
    if kT == 0:
        f = np.zeros_like(eps)
        f[:, :nocc] = 2.0
    else:
        def excess(mu):
            return 2 * expit((mu - eps) / kT).sum() / nk - nel
        mu = brentq(excess, eps.min() - 20 * kT, eps.max() + 20 * kT)
        x = expit((mu - eps) / kT)
        y = expit((eps - mu) / kT)
        f = 2 * x
        entropy = -2 * (xlogy(x, x) + xlogy(y, y)).sum() / nk
    P = (C * f[:, None, :]) @ Ch
    W = (C * (f * eps)[:, None, :]) @ Ch
    r = np.linalg.norm(d, axis=1)
    rep, drep = radial(r, N_REP)
    energy = (f * eps).sum() / nk + 0.5 * MODEL["phi0"] * rep.sum()
    out = SimpleNamespace(energy=energy, free=energy - kT * entropy)
    out.gap = eps[:, nocc].min() - eps[:, nocc - 1].max()
    out.P, out.W, out.H, out.S = P, W, H, S
    Pb = bond_matrix(P, kpts, i, j, trans)
    Wb = bond_matrix(W, kpts, i, j, trans)
    grads = {
        "hop": np.einsum("bxy,bcxy->bc", Pb, dh),
        "overlap": -np.einsum("bxy,bcxy->bc", Wb, ds),
        "repulsion": 0.5 * MODEL["phi0"] * (drep / r)[:, None] * d}
    volume = abs(np.linalg.det(cell))
    out.force_parts, out.stress_parts = {}, {}
    for name, g in grads.items():
        F = np.zeros((na, 3))
        np.add.at(F, i, g)
        np.add.at(F, j, -g)
        out.force_parts[name] = F
        out.stress_parts[name] = g.T @ d / volume
    out.F = sum(out.force_parts.values())
    out.stress = sum(out.stress_parts.values())
    out.i, out.j, out.d, out.r, out.grads = i, j, d, r, grads
    if extras:
        q = np.einsum("kxy,kyx->x", P, S).real / nk
        out.dq = q.reshape(na, 4).sum(1) - 4
        out.charging = 0.5 * U_ROUGH * (out.dq**2).sum()
        # same-sublattice pairs are the second neighbours of diamond
        i2, j2, t2, d2 = neighbours(pos, cell, 4.8)
        keep = (i2 < 4) == (j2 < 4)
        i2, j2, t2, d2 = i2[keep], j2[keep], t2[keep], d2[keep]
        h2, _ = slater_koster(d2, HOP, N_HOP, tapered=False)
        s2, _ = slater_koster(d2, OVL, N_OVL, tapered=False)
        out.second = ((bond_matrix(P, kpts, i2, j2, t2) * h2).sum()
                      - (bond_matrix(W, kpts, i2, j2, t2) * s2).sum())
        out.r_second = np.linalg.norm(d2, axis=1).min()
        out.n_second = len(d2)
    return out


# ---- dimer: direct derivative of the bonding energy against P and W
x = sp.symbols("x", positive=True)
e0 = sp.symbols("e0", real=True)
hx, sx = sp.Function("h")(x), sp.Function("s")(x)
level = (e0 + hx) / (1 + sx)
p12 = 1 / (1 + sx)
dimer = 2 * p12 * sp.diff(hx, x) - 2 * level * p12 * sp.diff(sx, x)
assert sp.simplify(sp.diff(2 * level, x) - dimer) == 0

# ---- hopping gradients, outside and inside the taper window
for d_test in (np.array([[1.3, -1.5, 1.2]]), np.array([[1.5, -1.9, 1.7]])):
    _, grad = slater_koster(d_test, HOP, N_HOP)
    for c in range(3):
        step = np.zeros((1, 3))
        step[0, c] = 1e-5
        num = (slater_koster(d_test + step, HOP, N_HOP)[0]
               - slater_koster(d_test - step, HOP, N_HOP)[0]) / 2e-5
        assert np.abs(num - grad[:, c]).max() < 1e-7

# ---- perfect crystal: repulsion from zero pressure, then bulk modulus
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
frac = np.vstack([fcc, fcc + 0.25])
cell0 = A0 * np.eye(3)
pos0 = frac @ cell0
ideal = solve(pos0, cell0)
MODEL["phi0"] = -(np.trace(ideal.stress_parts["hop"])
                  + np.trace(ideal.stress_parts["overlap"])
                  ) / np.trace(ideal.stress_parts["repulsion"])
ideal = solve(pos0, cell0)
eta = 0.002
big = solve(pos0 * np.exp(eta), cell0 * np.exp(eta))
small = solve(pos0 * np.exp(-eta), cell0 * np.exp(-eta))
bulk_virial = (np.trace(big.stress) - np.trace(small.stress)) / (18 * eta)
bulk_energy = (big.energy + small.energy - 2 * ideal.energy) / (
    9 * A0**3 * eta**2)
assert bulk_virial > 0
assert abs(bulk_virial / bulk_energy - 1) < 2e-3   # O(eta^2) differences

# ---- distorted cell
strain = np.array([[0.02, 0.01, 0.0], [0.01, -0.01, 0.015],
                   [0.0, 0.015, 0.01]])
deform = np.eye(3) + strain
cell = cell0 @ deform.T
wave = 0.08 * np.sin(np.arange(1, 25).reshape(8, 3))
pos = pos0 @ deform.T + wave
volume = abs(np.linalg.det(cell))
main = solve(pos, cell, extras=True)
assert main.gap > 0 and len(main.r) == 32
assert main.r.max() < R_ON and main.r_second > R_OFF
assert main.n_second == 96
assert np.allclose(main.W, main.P @ main.H @ main.P / 2, atol=1e-9)

h_fd = 1e-4
F_fd, F_charge, F_second = (np.zeros((8, 3)) for _ in range(3))
for atom in range(8):
    for c in range(3):
        move = np.zeros((8, 3))
        move[atom, c] = h_fd
        up = solve(pos + move, cell, extras=True)
        dn = solve(pos - move, cell, extras=True)
        F_fd[atom, c] = -(up.energy - dn.energy) / (2 * h_fd)
        F_charge[atom, c] = -(up.charging - dn.charging) / (2 * h_fd)
        F_second[atom, c] = -(up.second - dn.second) / (2 * h_fd)
force_error = np.abs(F_fd - main.F).max()
assert force_error < 1e-5

stress_fd, stress_charge, stress_second = (np.zeros((3, 3)) for _ in range(3))
for a in range(3):
    for c in range(3):
        tilt = np.zeros((3, 3))
        tilt[a, c] = h_fd
        plus, minus = np.eye(3) + tilt, np.eye(3) - tilt
        up = solve(pos @ plus.T, cell @ plus.T, extras=True)
        dn = solve(pos @ minus.T, cell @ minus.T, extras=True)
        scale = 2 * h_fd * volume
        stress_fd[a, c] = (up.energy - dn.energy) / scale
        stress_charge[a, c] = (up.charging - dn.charging) / scale
        stress_second[a, c] = (up.second - dn.second) / scale
stress_error = np.abs(stress_fd - main.stress).max() * GPA
asymmetry = np.abs(main.stress - main.stress.T).max() * GPA
assert stress_error < 1e-3 and asymmetry < 1e-6


def numeric_force(atom, step, key="free", **options):
    result = np.zeros(3)
    for c in range(3):
        move = np.zeros((8, 3))
        move[atom, c] = step
        up = getattr(solve(pos + move, cell, **options), key)
        dn = getattr(solve(pos - move, cell, **options), key)
        result[c] = -(up - dn) / (2 * step)
    return result


# ---- difference error must fall fourfold when the step is halved
coarse = solve(pos, cell, mesh=2)
err_wide = np.linalg.norm(numeric_force(0, 0.04, mesh=2) - coarse.F[0])
err_half = np.linalg.norm(numeric_force(0, 0.02, mesh=2) - coarse.F[0])
assert 3.8 < err_wide / err_half < 4.2

# ---- orthogonal limit
orth = solve(pos, cell, mesh=2, ovl=0.0)
orth_fd = numeric_force(0, h_fd, mesh=2, ovl=0.0)
assert np.abs(orth_fd - orth.F[0]).max() < 1e-5

# ---- Fermi occupations: derivative of free energy, not of energy
KT_HOT = 0.5
hot = solve(pos, cell, mesh=2, kT=KT_HOT)
err_free = np.abs(numeric_force(0, h_fd, mesh=2, kT=KT_HOT) - hot.F[0]).max()
err_int = np.abs(numeric_force(0, h_fd, "energy", mesh=2, kT=KT_HOT)
                 - hot.F[0]).max()
assert err_free < 1e-5 and err_int > 1e-3

# ---- moving the energy zero
ZERO = 5.0
moved = solve(pos, cell, zero=ZERO)
assert abs(moved.energy - main.energy - 32 * ZERO) < 1e-8
assert np.abs(moved.F - main.F).max() < 1e-8
omit = np.abs(main.force_parts["overlap"]).max()
omit_moved = np.abs(moved.force_parts["overlap"]).max()
assert omit > 0.01 and abs(omit - omit_moved) > 0.01

# ---- k-mesh convergence
fine = solve(pos, cell, mesh=8)
dF2, dF4 = (np.abs(m.F - fine.F).max() for m in (coarse, main))
dS2, dS4 = (np.abs(m.stress - fine.stress).max() * GPA
            for m in (coarse, main))
assert dF4 < dF2 and dS4 < dS2

# ---- nuclear motion at 300 K from an Einstein frequency of the model
move = np.zeros((8, 3))
move[0, 0] = 0.01
spring = -(solve(pos0 + move, cell0).F[0, 0]
           - solve(pos0 - move, cell0).F[0, 0]) / 0.02
assert spring > 0
omega = np.sqrt(spring * const.e / 1e-20 / MASS)
T_USE = 300.0
coth = 1 / np.tanh(const.hbar * omega / (2 * const.k * T_USE))
rms = np.sqrt(const.hbar / (2 * MASS * omega) * coth) * 1e10
kin_quantum = 8 / volume * const.hbar * omega / 2 * coth / const.e * GPA
kin_classical = 8 / volume * const.k * T_USE / const.e * GPA

# ---- one bond, both directions of the ordered pair added
b = 0
unit = main.d[b] / main.r[b]
along = {k: 2 * g[b] @ unit for k, g in main.grads.items()}
g_bond = 2 * sum(g[b] for g in main.grads.values())
across = np.linalg.norm(g_bond - (g_bond @ unit) * unit)
assert across > 1e-4


def row(v, digits=4):
    return " ".join(f"{y:10.{digits}f}" for y in v)


print(f"lattice constant {A0} A, ideal bond {R0:.4f} A")
print(f"on-site energies s, p: {E_S}, {E_P} eV")
print("hopping ss sp pp-sigma pp-pi (eV):", HOP)
print("overlap ss sp pp-sigma pp-pi:", OVL)
print("inverse powers hop, overlap, repulsion:", N_HOP, N_OVL, N_REP)
print(f"taper window {R_ON} to {R_OFF} A")
print(f"repulsion at ideal bond {MODEL['phi0']:.4f} eV")
print(f"bulk modulus, virial {bulk_virial * GPA:.2f} GPa")
print(f"bulk modulus, energy {bulk_energy * GPA:.2f} GPa")
print(f"sampled gap, perfect crystal {ideal.gap:.3f} eV")
print(f"sampled gap, distorted cell {main.gap:.3f} eV")
print(f"distorted volume {volume:.3f} A^3")
print(f"bond lengths {main.r.min():.4f} to {main.r.max():.4f} A")
print(f"shortest second-neighbour distance {main.r_second:.4f} A")
print(f"smallest overlap eigenvalue {np.linalg.eigvalsh(main.S).min():.4f}")
print(f"model energy per cell {main.energy:.5f} eV")
print("forces Fx Fy Fz (eV/A), mesh 4x4x4:")
for n in range(8):
    print(f" atom {n}: {row(main.F[n])}")
print("atom 0 by differences (eV/A):", row(F_fd[0]))
for name, part in main.force_parts.items():
    print(f"atom 0 {name} part (eV/A):", row(part[0]))
print(f"largest force error, step {h_fd} A: {force_error:.1e} eV/A")
print("stress rows x y z (GPa):")
for n in range(3):
    print(" ", row(main.stress[n] * GPA, 3))
for name, part in main.stress_parts.items():
    print(f"mean normal stress, {name}: {np.trace(part) / 3 * GPA:.3f} GPa")
print(f"largest stress error {stress_error:.1e} GPa")
print(f"stress asymmetry {asymmetry:.1e} GPa")
print(f"bond {main.i[b]}-{main.j[b]}: length {main.r[b]:.4f} A")
print("  along bond hop, overlap, repulsion (eV/A):",
      row(along.values()))
print(f"  across bond, total {across:.4f} eV/A")
print(f"error steps 0.04, 0.02 A: {err_wide:.3e}, {err_half:.3e} eV/A")
print(f"force error if W omitted {omit:.4f} eV/A")
print(f"  same, energy zero moved by {ZERO} eV: {omit_moved:.4f} eV/A")
print(f"kT={KT_HOT} eV: error vs -dA {err_free:.1e}, "
      f"vs -dE {err_int:.4f} eV/A")
print(f"force shift to mesh 8: from 2 {dF2:.1e}, from 4 {dF4:.1e} eV/A")
print(f"stress shift to mesh 8: from 2 {dS2:.1e}, from 4 {dS4:.1e} GPa")
print(f"largest Mulliken charge deviation {np.abs(main.dq).max():.4f} e")
print(f"charging, first order, rough U={U_ROUGH} eV: {np.abs(F_charge).max():.4f} eV/A, "
      f"{np.abs(stress_charge).max() * GPA:.3f} GPa")
print(f"second neighbours, first order: {np.abs(F_second).max():.3f} eV/A, "
      f"{np.abs(stress_second).max() * GPA:.2f} GPa")
print(f"Einstein spring {spring:.3f} eV/A^2, quantum "
      f"{const.hbar * omega / const.e * 1000:.2f} meV")
print(f"single-frequency rms displacement per axis at {T_USE:.0f} K: {rms:.4f} A")
print(f"kinetic pressure: quantum {kin_quantum:.3f}, "
      f"classical {kin_classical:.3f} GPa")
print("all assertions hold")
```

It prints:

```
lattice constant 5.43 A, ideal bond 2.3513 A
on-site energies s, p: -5.0, 2.0 eV
hopping ss sp pp-sigma pp-pi (eV): (-1.9, 2.5, 4.5, -1.1)
overlap ss sp pp-sigma pp-pi: (0.08, -0.12, -0.18, 0.06)
inverse powers hop, overlap, repulsion: 2 3 5
taper window 2.8 to 3.4 A
repulsion at ideal bond 2.3526 eV
bulk modulus, virial 92.44 GPa
bulk modulus, energy 92.44 GPa
sampled gap, perfect crystal 4.893 eV
sampled gap, distorted cell 4.212 eV
distorted volume 163.236 A^3
bond lengths 2.2610 to 2.4940 A
shortest second-neighbour distance 3.6994 A
smallest overlap eigenvalue 0.6189
model energy per cell -120.90130 eV
forces Fx Fy Fz (eV/A), mesh 4x4x4:
 atom 0:     0.1026    -1.2743     0.2512
 atom 1:     0.6209     1.4771     0.2148
 atom 2:     0.1812    -1.5039    -0.0867
 atom 3:     0.3322     1.8505     0.7068
 atom 4:    -0.5266    -1.5233    -0.3843
 atom 5:    -0.1857     1.3519    -0.0700
 atom 6:    -0.0503    -1.7038    -0.7645
 atom 7:    -0.4743     1.3258     0.1327
atom 0 by differences (eV/A):     0.1026    -1.2743     0.2512
atom 0 hop part (eV/A):    -1.7302    -0.4145    -0.6218
atom 0 overlap part (eV/A):     0.5902    -0.2435     0.2708
atom 0 repulsion part (eV/A):     1.2426    -0.6163     0.6022
largest force error, step 0.0001 A: 9.0e-09 eV/A
stress rows x y z (GPa):
       2.056      2.491      0.964
       2.491      0.085      3.088
       0.964      3.088      1.157
mean normal stress, hop: 90.565 GPa
mean normal stress, overlap: -29.603 GPa
mean normal stress, repulsion: -59.863 GPa
largest stress error 7.1e-07 GPa
stress asymmetry 5.0e-15 GPa
bond 0-4: length 2.4144 A
  along bond hop, overlap, repulsion (eV/A):     6.9425    -2.1662    -4.2670
  across bond, total 0.0921 eV/A
error steps 0.04, 0.02 A: 1.568e-03, 3.920e-04 eV/A
force error if W omitted 0.5902 eV/A
  same, energy zero moved by 5.0 eV: 0.3422 eV/A
kT=0.5 eV: error vs -dA 9.2e-09, vs -dE 0.0272 eV/A
force shift to mesh 8: from 2 2.3e-03, from 4 2.7e-05 eV/A
stress shift to mesh 8: from 2 1.5e-01, from 4 1.8e-03 GPa
largest Mulliken charge deviation 0.0443 e
charging, first order, rough U=7.0 eV: 0.1703 eV/A, 0.115 GPa
second neighbours, first order: 0.246 eV/A, 8.67 GPa
Einstein spring 18.249 eV/A^2, quantum 52.12 meV
single-frequency rms displacement per axis at 300 K: 0.0432 A
kinetic pressure: quantum 0.267, classical 0.203 GPa
all assertions hold
```
